# Three-Phonon Triplets on a Mesh: Symmetry Weights and Collision Matrix: a program that tests the result

```python
"""
Result under test: the linearized three-phonon collision matrix on a q mesh can be
rebuilt exactly from irreducible triplets and irreducible rows.
Triplets (q0,q1,q2) obey q0+q1+q2 = reciprocal lattice vector. Symmetries are the
point group, time reversal (q -> -q) and permutations of the three phonons.
Orbit sizes are the weights. Strengths |Phi|^2 are averaged over degenerate modes.
A  : matrix acting on phi, where n = n0 + n0(n0+1) phi
D  : its out-scattering diagonal; s = sinh(E/2kT)
hbar*Omega = 4 s s' A, and hbar/tau = 4 s^2 D.
Energies in eV, lengths in angstrom; hbar times a rate is an energy in eV.
Model: zincblende lattice with anharmonic first- and second-neighbour springs.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants

# ---------------------------------------------------------------- model inputs
n_mesh = 4
lattice_a = 5.0                         # angstrom
hbar2_over_mass = np.array([2.0e-4, 1.0e-4])   # eV angstrom^2
k_first, k_second = 6.0, 1.0            # eV/angstrom^2
g_first, g_second = -20.0, -3.0         # eV/angstrom^3
kT = 0.025                              # eV
sigma = 0.004                           # eV, Gaussian width
rng = np.random.default_rng(7)
n_branch = 6

prim = 0.5 * lattice_a * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
tau = 0.25 * lattice_a * np.ones(3)
bonds = []                              # (atom0, atom1, cell of atom1, vector, k, g)
for cell in [(0, 0, 0), (-1, 0, 0), (0, -1, 0), (0, 0, -1)]:
    bonds.append((0, 1, np.array(cell), tau + np.array(cell) @ prim, k_first, g_first))
for atom in (0, 1):
    for cell in [(1, 0, 0), (0, 1, 0), (0, 0, 1), (1, -1, 0), (0, 1, -1), (-1, 0, 1)]:
        bonds.append((atom, atom, np.array(cell), np.array(cell) @ prim,
                      k_second, g_second))


def cubic_tensor(vec, k, g):
    """Third derivatives of k(r-r0)^2/2 + g(r-r0)^3/6 at r0 = |vec|."""
    r0 = np.linalg.norm(vec)
    u = vec / r0
    uuu = np.einsum('a,b,c->abc', u, u, u)
    eye = np.eye(3)
    mixed = (np.einsum('ab,c->abc', eye, u) + np.einsum('ac,b->abc', eye, u)
             + np.einsum('bc,a->abc', eye, u))
    return g * uuu + k / r0 * (mixed - 3 * uuu)


cubic = np.array([cubic_tensor(b[3], b[4], b[5]) for b in bonds])
quad = np.array([b[4] * np.outer(b[3], b[3]) / (b[3] @ b[3]) for b in bonds])

# cubic tensor against symbolic differentiation of the pair energy
xyz = sp.symbols('x y z', real=True)
for test_bond in (1, 7):
    _, _, _, vec, k_b, g_b = bonds[test_bond]
    stretch = sp.sqrt(sum(c**2 for c in xyz)) - float(np.linalg.norm(vec))
    pair_energy = k_b * stretch**2 / 2 + g_b * stretch**3 / 6
    point = dict(zip(xyz, map(float, vec)))
    for a, b, c in itertools.combinations_with_replacement(range(3), 3):
        ref = float(sp.diff(pair_energy, xyz[a], xyz[b], xyz[c]).subs(point))
        assert abs(ref - cubic[test_bond][a, b, c]) < 1e-9

# ---------------------------------------------------------- symmetry operations
tetra = {(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)}
point_ops = []
for order in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        rot = np.zeros((3, 3), int)
        rot[range(3), order] = signs
        if {tuple(int(v) for v in rot @ np.array(t)) for t in tetra} == tetra:
            point_ops.append(np.rint(prim @ rot @ np.linalg.inv(prim)).astype(int))
assert len(point_ops) == 24
recip_ops = point_ops + [-op for op in point_ops]
assert len({tuple(op.ravel()) for op in recip_ops}) == 48


def mesh_compatible(dims):
    dims = np.array(dims)
    return all(np.all((dims[:, None] * op) % dims[None, :] == 0) for op in recip_ops)


assert mesh_compatible((4, 4, 4)) and not mesh_compatible((4, 4, 2))


def mesh_tables(n):
    pts = np.array(list(itertools.product(range(n), repeat=3)))

    def index(m):
        m = np.mod(m, n)
        return (m[..., 0] * n + m[..., 1]) * n + m[..., 2]
    maps = np.array([index(pts @ op.T) for op in recip_ops])
    return pts, maps, index(-(pts[:, None] + pts[None])), index(-pts)


perms = list(itertools.permutations(range(3)))


def global_orbits(maps, third):
    """Canonical label and permutation of each ordered triplet; Burnside count."""
    nq = len(third)
    first, second = [v.ravel() for v in np.indices((nq, nq))]
    triple = (first, second, third.ravel())
    best = np.full(nq * nq, nq * nq)
    best_perm = np.zeros(nq * nq, int)
    fixed = 0
    for op in maps:
        image = [op[t] for t in triple]
        for p, (a, b, _) in enumerate(perms):
            label = image[a] * nq + image[b]
            better = label < best
            best[better] = label[better]
            best_perm[better] = p
            fixed += np.count_nonzero((image[a] == first) & (image[b] == second))
    return best, best_perm, fixed / (len(maps) * len(perms))


def row_orbits(q, maps, third):
    """Orbits of q1 at fixed q under the little group and exchange q1 <-> q2."""
    little = maps[maps[:, q] == q]
    partner = third[q]
    direct, crossed = little.min(axis=0), little[:, partner].min(axis=0)
    label = np.minimum(direct, crossed)
    reps, weight = np.unique(label, return_counts=True)
    everything = np.arange(len(third))
    fixed = (np.count_nonzero(little == everything)
             + np.count_nonzero(little[:, partner] == everything))
    assert len(reps) * 2 * len(little) == fixed          # Burnside's lemma
    for r, w in zip(reps, weight):                       # orbit-stabilizer weight
        stab = np.sum(little[:, r] == r) + np.sum(little[:, partner[r]] == r)
        assert w * stab == 2 * len(little)
    return label, crossed < direct, reps, weight, len(little)


mesh_counts = []
for n in (2, 4, 6, 8):
    _, maps_n, third_n, _ = mesh_tables(n)
    irr_n, star_n = np.unique(maps_n.min(axis=0), return_counts=True)
    labels_n, _, burnside = global_orbits(maps_n, third_n)
    keys, sizes = np.unique(labels_n, return_counts=True)
    assert abs(len(keys) - burnside) < 1e-9
    from_rows = dict.fromkeys(keys.tolist(), 0)
    row_total = 0
    for q, star in zip(irr_n, star_n):
        _, _, reps, weight, _ = row_orbits(q, maps_n, third_n)
        row_total += len(reps)
        for r, w in zip(reps, weight):
            from_rows[int(labels_n[q * n**3 + r])] += int(star * w)
    assert all(from_rows[int(key)] == size for key, size in zip(keys, sizes))
    mesh_counts.append((n, n**6, len(irr_n), row_total, len(keys)))

# ---------------------------------------------------------------- phonon modes
pts, maps, third, neg = mesh_tables(n_mesh)
nq = len(pts)
root = np.sqrt(hbar2_over_mass)
energy = np.zeros((nq, n_branch))
average = np.zeros((nq, n_branch, n_branch))     # averages over degenerate sets
relative = np.zeros((nq, len(bonds), 3, n_branch), complex)
amplitude = np.zeros((nq, 2, 3, n_branch), complex)
for q in range(nq):
    diff_op = np.zeros((len(bonds), 3, 6), complex)
    for b, (s0, s1, cell, *_) in enumerate(bonds):
        phase = np.exp(2j * np.pi * (pts[q] @ cell) / n_mesh)
        diff_op[b, :, 3*s0:3*s0+3] -= root[s0] * np.eye(3)
        diff_op[b, :, 3*s1:3*s1+3] += root[s1] * phase * np.eye(3)
    dyn = np.einsum('nap,nab,nbr->pr', diff_op.conj(), quad, diff_op)
    squared, vectors = np.linalg.eigh(dyn)
    assert squared.min() > -1e-12
    energy[q] = np.sqrt(np.where(squared > 1e-10, squared, 0.0))
    same = np.abs(energy[q][:, None] - energy[q][None]) < 1e-7
    average[q] = same / same.sum(axis=1, keepdims=True)
    start = 0
    while start < n_branch:                      # arbitrary basis in each set
        stop = start + int(same[start].sum())
        size = stop - start
        unitary, _ = np.linalg.qr(rng.normal(size=(size, size))
                                  + 1j * rng.normal(size=(size, size)))
        vectors[:, start:stop] = vectors[:, start:stop] @ unitary
        start = stop
    scale = np.zeros(n_branch)
    live = energy[q] > 0
    scale[live] = 1 / np.sqrt(2 * energy[q][live])
    relative[q] = (diff_op @ vectors) * scale
    amplitude[q] = vectors.reshape(2, 3, n_branch) * root[:, None, None] * scale
assert np.count_nonzero(energy == 0) == 3
assert np.max(np.abs(energy[maps] - energy[None])) < 1e-9
half = np.einsum('nabc,qnaj->qjnbc', cubic, relative)


def raw_strength(i, j):
    """|Phi|^2 in eV^2 for all branches of the triplet (i, j, third)."""
    k = third[i, j]
    part = np.einsum('jnbc,nbk->jknc', half[i], relative[j])
    phi = part.reshape(n_branch**2, -1) @ relative[k].reshape(-1, n_branch)
    return np.abs(phi.reshape((n_branch,) * 3))**2 / nq


def averaged(strength, i, j):
    out = np.einsum('ax,xyz->ayz', average[i], strength)
    out = np.einsum('by,ayz->abz', average[j], out)
    return np.einsum('cz,abz->abc', average[third[i, j]], out)


# normalization and momentum rule against an explicit sum over the supercell
def field(q, branch):
    cells = np.moveaxis(np.indices((n_mesh,) * 3), 0, -1)
    wave = np.exp(2j * np.pi * (cells @ pts[q]) / n_mesh)
    return wave[..., None, None] * amplitude[q][:, :, branch] / np.sqrt(nq)


def supercell_coupling(modes):
    fields = [field(*mode) for mode in modes]
    total = 0
    for b, (s0, s1, cell, *_) in enumerate(bonds):
        d = [np.roll(f[..., s1, :], tuple(-cell), axis=(0, 1, 2)) - f[..., s0, :]
             for f in fields]
        total += np.einsum('abc,xyza,xyzb,xyzc->', cubic[b], *d, optimize=True)
    return total


qa, qb = 16, 25
qc = int(third[qa, qb])
reference = raw_strength(qa, qb)
for branches in ((1, 3, 5), (0, 2, 4), (5, 1, 0)):
    value = abs(supercell_coupling(list(zip((qa, qb, qc), branches))))**2
    assert abs(value - reference[branches]) < 1e-10 * reference.max()
wrong_q = (qc + 1) % nq
assert abs(supercell_coupling([(qa, 1), (qb, 3), (wrong_q, 5)]))**2 \
    < 1e-20 * reference.max()

# linearization of the gain-loss factor on the energy shell
x_test = np.array([0.7, 1.1, 1.8])
phi_test = np.array([0.3, -0.8, 0.5])
n_test = 1 / np.expm1(x_test)


def net_loss(step):
    n0, n1, n2 = n_test + step * n_test * (n_test + 1) * phi_test
    return n0 * n1 * (n2 + 1) - (n0 + 1) * (n1 + 1) * n2


slope = (net_loss(1e-4) - net_loss(-1e-4)) / 2e-4
formula = (phi_test[0] + phi_test[1] - phi_test[2]) / (8 * np.prod(np.sinh(x_test / 2)))
assert abs(net_loss(0.0)) < 1e-13 and abs(slope / formula - 1) < 1e-6

# ------------------------------------------------- reference: sum over all events
sinh_half = np.sinh(energy / (2 * kT))
inv_sinh = np.zeros_like(sinh_half)
inv_sinh[energy > 0] = 1 / sinh_half[energy > 0]
n_modes = nq * n_branch


def smeared_delta(e):
    return np.exp(-0.5 * (e / sigma)**2) / (sigma * np.sqrt(2 * np.pi))


def event_matrix(strengths):
    """Half the sum over ordered pairs of rate * v v^T, v = e0 + e1 - e2."""
    i, j = [v.ravel() for v in np.indices((nq, nq))]
    k = third.ravel()
    e0, e1, e2 = (energy[i][:, :, None, None], energy[j][:, None, :, None],
                  energy[k][:, None, None, :])
    rate = (2 * np.pi / 8 * strengths * inv_sinh[i][:, :, None, None]
            * inv_sinh[j][:, None, :, None] * inv_sinh[k][:, None, None, :]
            * smeared_delta(e0 + e1 - e2))
    br = np.arange(n_branch)
    modes = [(i[:, None] * n_branch + br)[:, :, None, None],
             (j[:, None] * n_branch + br)[:, None, :, None],
             (neg[k][:, None] * n_branch + br)[:, None, None, :]]
    modes = [np.broadcast_to(m, rate.shape).ravel() for m in modes]
    rate = rate.ravel()
    out = np.zeros(n_modes**2)
    for m0, sign0 in zip(modes, (1, 1, -1)):
        for m1, sign1 in zip(modes, (1, 1, -1)):
            out += 0.5 * sign0 * sign1 * np.bincount(
                m0 * n_modes + m1, weights=rate, minlength=n_modes**2)
    return out.reshape(n_modes, n_modes)


raw_all = np.array([raw_strength(i, j) for i in range(nq) for j in range(nq)])
avg_all = np.array([averaged(raw_all[i * nq + j], i, j)
                    for i in range(nq) for j in range(nq)])
full_reference = event_matrix(avg_all)
full_raw = event_matrix(raw_all)

# ------------------------------------------------ reduced road: irreducible rows
glabel, gperm, _ = global_orbits(maps, third)
irr, star = np.unique(maps.min(axis=0), return_counts=True)
library = {}


def fetch(i, j):
    """Strength of one triplet from the library of global representatives."""
    label = int(glabel[i * nq + j])
    if label not in library:
        ci, cj = divmod(label, nq)
        library[label] = averaged(raw_strength(ci, cj), ci, cj)
    return library[label].transpose(np.argsort(perms[gperm[i * nq + j]]))


def channels(strength, i, j):
    k = third[i, j]
    e0, e1, e2 = (energy[i][:, None, None], energy[j][None, :, None],
                  energy[k][None, None, :])
    t = (2 * np.pi / 8 * strength * inv_sinh[i][:, None, None]
         * inv_sinh[j][None, :, None] * inv_sinh[k][None, None, :])
    return (t * smeared_delta(e0 + e1 - e2), t * smeared_delta(e0 + e2 - e1),
            t * smeared_delta(e0 - e1 - e2))


rows, out_rate, naive_rate, table = {}, {}, {}, []
for q, star_size in zip(irr, star):
    label, swapped, reps, weight, little_order = row_orbits(q, maps, third)
    table.append((q, star_size, little_order, reps, weight))
    tensors = {}
    diagonal, naive = np.zeros(n_branch), np.zeros(n_branch)
    for r, w in zip(reps, weight):
        tensors[r] = fetch(q, r)
        join, join_swapped, decay = channels(tensors[r], q, r)
        diagonal += 0.5 * w * (join + join_swapped + decay).sum(axis=(1, 2))
        naive += w * (join + 0.5 * decay).sum(axis=(1, 2))
    row = np.zeros((n_branch, nq, n_branch))
    for q1 in range(nq):
        tensor = tensors[label[q1]]
        if swapped[q1]:
            tensor = tensor.transpose(0, 2, 1)
        join, join_swapped, decay = channels(tensor, q, q1)
        row[:, q1] += join.sum(axis=2)
        row[:, neg[q1]] -= (join_swapped + decay).sum(axis=2)
    row[range(n_branch), q, range(n_branch)] += diagonal
    rows[q] = row
    out_rate[q] = 4 * sinh_half[q]**2 * diagonal
    naive_rate[q] = 4 * sinh_half[q]**2 * naive


def rebuild(irreducible_rows, choice):
    """Copy each irreducible row to its star; choice picks among valid operations."""
    out = np.zeros((nq, n_branch, nq, n_branch))
    for q0, row in irreducible_rows.items():
        for q in np.unique(maps[:, q0]):
            op = maps[np.flatnonzero(maps[:, q0] == q)[choice]]
            out[q][:, op, :] = row
    return out.reshape(n_modes, n_modes)


s_flat = sinh_half.ravel()
to_omega = 4 * np.outer(s_flat, s_flat)
omega = to_omega * full_reference
omega_scale = np.abs(omega).max()
errors = [np.abs(to_omega * rebuild(rows, c) - omega).max() / omega_scale
          for c in (0, -1)]
assert max(errors) < 1e-9
assert len(library) == len(np.unique(glabel))

# controls that must fail: no degenerate averaging; summand not exchange-symmetric
raw_rows = {q: full_raw.reshape(nq, n_branch, nq, n_branch)[q] for q in irr}
raw_error = np.abs(to_omega * (rebuild(raw_rows, 0) - full_raw)).max() / omega_scale
assert raw_error > 1e-3
rate_scale = max(r.max() for r in out_rate.values())
naive_error = max(np.abs(naive_rate[q] - out_rate[q]).max() for q in irr) / rate_scale
assert naive_error > 1e-3

# symmetry, positivity and smeared energy conservation of the rebuilt matrix
rebuilt = rebuild(rows, 0)
omega_rebuilt = to_omega * rebuilt
assert np.abs(omega_rebuilt - omega_rebuilt.T).max() < 1e-9 * omega_scale
spectrum = np.linalg.eigvalsh(0.5 * (omega_rebuilt + omega_rebuilt.T))
assert spectrum[0] > -1e-9 * spectrum[-1]
e_flat = energy.ravel()
irr_of = maps.min(axis=0)
d_flat = np.array([out_rate[q] for q in irr_of]).ravel() * inv_sinh.ravel()**2 / 4
energy_defect = (e_flat @ rebuilt @ e_flat) / np.sum(d_flat * e_flat**2)
assert 0 <= energy_defect < 0.1

# ---------------------------------------------------------------------- output
print(f"lattice constant = {lattice_a:.1f} angstrom")
print("hbar^2/M, two atoms =", *[f"{v:.1e}" for v in hbar2_over_mass], "eV angstrom^2")
print(f"k first, second = {k_first:.1f}, {k_second:.1f} eV/angstrom^2")
print(f"g first, second = {g_first:.1f}, {g_second:.1f} eV/angstrom^3")
print(f"kT = {kT:.3f} eV, Gaussian width = {sigma:.3f} eV")
print(f"point operations = {len(point_ops)}, with time reversal = {len(recip_ops)}")
print("mesh n | ordered triplets | irreducible q | row orbits | global orbits")
for counts in mesh_counts:
    print("  %d | %d | %d | %d | %d" % counts)
print(f"rows of the n = {n_mesh} mesh: q*n | star | little group | orbits | sum w")
for q, star_size, little_order, reps, weight in table:
    print(" ", *pts[q], f"| {star_size} | {little_order} | {len(reps)} | {weight.sum()}")
shown = min(table[1:], key=lambda entry: len(entry[3]))
q_shown = shown[0]
print("row shown in detail: q*n =", *pts[q_shown])
items = [f"{tuple(pts[r].tolist())} {tuple(pts[third[q_shown, r]].tolist())} w={w}"
         for r, w in zip(shown[3], shown[4])]
for start in range(0, len(items), 2):
    print("  q1*n q2*n:", " ; ".join(items[start:start + 2]))
print("its modes: branch | energy (eV) | hbar/tau (eV)")
for b in range(n_branch):
    print(f"  {b + 1} | {energy[q_shown, b]:.5f} | {out_rate[q_shown][b]:.4e}")
hbar_ev_ps = constants.hbar / constants.e * 1e12
print(f"1/tau of branch 6 = {out_rate[q_shown][5] / hbar_ev_ps:.4f} 1/ps")
print(f"collision matrix dimension = {n_modes}")
print(f"strength tensors: full = {nq**2}, evaluated = {len(library)}")
print(f"largest eigenvalue of hbar*Omega = {spectrum[-1]:.4e} eV")
print(f"rebuild error below 1e-9 (relative): {max(errors) < 1e-9}")
print(f"error without degenerate averaging = {raw_error:.1e} (relative)")
print(f"error with unsymmetrized summand = {naive_error:.1e} (relative)")
print(f"energy-conservation defect = {energy_defect:.2e} (relative)")
print("all assertions hold")
```

Output:

```
lattice constant = 5.0 angstrom
hbar^2/M, two atoms = 2.0e-04 1.0e-04 eV angstrom^2
k first, second = 6.0, 1.0 eV/angstrom^2
g first, second = -20.0, -3.0 eV/angstrom^3
kT = 0.025 eV, Gaussian width = 0.004 eV
point operations = 24, with time reversal = 48
mesh n | ordered triplets | irreducible q | row orbits | global orbits
  2 | 64 | 3 | 8 | 5
  4 | 4096 | 8 | 92 | 42
  6 | 46656 | 16 | 675 | 260
  8 | 262144 | 29 | 3260 | 1164
rows of the n = 4 mesh: q*n | star | little group | orbits | sum w
  0 0 0 | 1 | 48 | 8 | 64
  0 0 1 | 8 | 6 | 10 | 64
  0 0 2 | 4 | 12 | 8 | 64
  0 1 1 | 6 | 8 | 11 | 64
  0 1 2 | 24 | 2 | 20 | 64
  0 1 3 | 12 | 4 | 17 | 64
  0 2 2 | 3 | 16 | 10 | 64
  1 2 3 | 6 | 8 | 8 | 64
row shown in detail: q*n = 0 0 2
  q1*n q2*n: (0, 0, 0) (0, 0, 2) w=2 ; (0, 0, 1) (0, 0, 1) w=2
  q1*n q2*n: (0, 1, 0) (0, 3, 2) w=12 ; (0, 1, 1) (0, 3, 1) w=12
  q1*n q2*n: (0, 2, 0) (0, 2, 2) w=6 ; (0, 2, 1) (0, 2, 1) w=6
  q1*n q2*n: (1, 2, 0) (3, 2, 2) w=12 ; (1, 2, 1) (3, 2, 1) w=12
its modes: branch | energy (eV) | hbar/tau (eV)
  1 | 0.01622 | 3.3858e-05
  2 | 0.01622 | 3.3858e-05
  3 | 0.03769 | 1.5003e-04
  4 | 0.05232 | 1.3869e-04
  5 | 0.05232 | 1.3869e-04
  6 | 0.05814 | 3.6597e-05
1/tau of branch 6 = 0.0556 1/ps
collision matrix dimension = 384
strength tensors: full = 4096, evaluated = 42
largest eigenvalue of hbar*Omega = 2.8846e-04 eV
rebuild error below 1e-9 (relative): True
error without degenerate averaging = 2.4e-02 (relative)
error with unsymmetrized summand = 1.7e-01 (relative)
energy-conservation defect = 5.20e-03 (relative)
all assertions hold
```
